# Gap Shrinkage of GaAs from a Debye-Screened Electron-Hole Plasma: test program

```python
"""Gap shrinkage of GaAs by a photoexcited electron-hole plasma.
Result under test: static Debye Coulomb-hole shrinkage = C*kappa, where
C = e^2/(4 pi eps0 eps_r), kappa^2 = 8 pi C n/(kB T), n = pair density.
Each carrier contributes C*kappa/2; exchange among the carriers is excluded.
Internal units: eV and nm. Masses are in free-electron masses.
The neglected effects (degeneracy, finite q, dynamics, exchange) are sized.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import wofz, expit

pi = np.pi
temperature = 300.0
density_cm3 = 1e17
n = density_cm3 * 1e-21
eps_static, eps_high = 12.9, 10.9
mass_e, mass_h = 0.067, 0.5
lattice_nm, phonon_meV = 0.565, 36.0
T = sc.k * temperature / sc.e
H2 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m0), eV nm^2
coulomb_vacuum = sc.e / (4 * pi * sc.epsilon_0) * 1e9
C = coulomb_vacuum / eps_static


def debye(pair_density, thermal_energy, strength):
    return np.sqrt(8 * pi * strength * pair_density / thermal_energy)


kappa = debye(n, T, C)
shrink = C * kappa


def q_mesh(points):
    t, w = np.polynomial.legendre.leggauss(points)
    t, w = (t + 1) / 2, w / 2
    return kappa * t / (1 - t), kappa * w / (1 - t)**2


q, wq = q_mesh(200)

# Induced potential at the origin from its Fourier integral
induced = -(2 * C / pi) * np.sum(wq * kappa**2 / (q**2 + kappa**2))
assert abs(induced / (-shrink) - 1) < 1e-8


# Ring free energy, differentiated with respect to pair density
def ring_free_energy(pair_density):
    y = debye(pair_density, T, C)**2 / q**2
    return T / (4 * pi**2) * np.sum(wq * q**2 * (np.log1p(y) - y))


step = 1e-3 * n
pair_potential = (ring_free_energy(n + step)
                  - ring_free_energy(n - step)) / (2 * step)
assert abs(pair_potential / (-shrink) - 1) < 1e-4

# Valence edge: Coulomb hole plus change of exchange with the filled band
q_zone = (24 * pi**2)**(1 / 3) / lattice_nm
filled_exchange = (2 * C / pi) * quad(
    lambda k: kappa**2 / (k**2 + kappa**2), 0, q_zone,
    points=[kappa, 5 * kappa], limit=200)[0]
conduction_shift = induced / 2
valence_shift = induced / 2 + filled_exchange
assert abs(valence_shift / (shrink / 2) - 1) < 0.03


# Fermi-Dirac screening
def fermi_density(eta, mass):
    thermal_length = np.sqrt(4 * pi * H2 / (mass * T))
    integral = quad(lambda s: 2 * s * s * expit(eta - s * s), 0, 9,
                    epsabs=0, epsrel=1e-11, limit=200)[0]
    return 2 / thermal_length**3 * 2 / np.sqrt(pi) * integral


def fermi_kappa(pair_density):
    response = 0.0
    for mass in (mass_e, mass_h):
        eta = brentq(lambda z: np.log(fermi_density(z, mass)
                                      / pair_density), -25, 10)
        response += (fermi_density(eta + 1e-3, mass)
                     - fermi_density(eta - 1e-3, mass)) / 2e-3
    return np.sqrt(4 * pi * C * response / T)


assert abs(fermi_kappa(1e-4 * n) / debye(1e-4 * n, T, C) - 1) < 1e-4
kappa_fermi = fermi_kappa(n)


# Nondegenerate RPA screening by both species
def resolvent(z, sigma):
    """Mean of 1/(z-y), y Gaussian with width sigma, z in upper half plane."""
    return -1j * np.sqrt(pi / 2) / sigma * wofz(z / (np.sqrt(2) * sigma))


def screening(k, energy, masses):
    """1/eps - 1 of the plasma at wavevector k and complex energy."""
    polarization = 0
    for mass in masses:
        recoil = H2 * k**2 / mass
        sigma = np.sqrt(2 * recoil * T)
        polarization = polarization + n * (
            resolvent(energy - recoil, sigma)
            - resolvent(energy + recoil, sigma))
    return 1 / (1 - 4 * pi * C / k**2 * polarization) - 1


def one_plus_bose(x):
    return -1 / np.expm1(np.minimum(-x / T, 600.0))


def dynamic_factor(k, x, masses, terms=200):
    """On-shell correlation factor for energy transfer x = E_k - E_(k+q)."""
    omega = 2 * pi * T * np.arange(1, terms + 1)
    w_m = screening(k[:, None], 1j * omega, masses).real
    matsubara = np.sum(w_m * x[:, None] / (x[:, None]**2 + omega**2), axis=1)
    return (screening(k, x + 0j, masses).real * one_plus_bose(x)
            - T * screening(k, 0j, masses).real / x - 2 * T * matsubara)


def average_factor(k, mass, masses, terms=200):
    """Thermal average of the dynamic factor over carriers of given mass."""
    recoil = H2 * k**2 / mass
    sigma = np.sqrt(2 * recoil * T)
    omega = 2 * pi * T * np.arange(1, terms + 1)
    w_m = screening(k[:, None], 1j * omega, masses).real
    res = resolvent(recoil[:, None] + 1j * omega, sigma[:, None]).real
    static = (screening(k, 0j, masses).real
              * resolvent(recoil + 0j, sigma).real)
    return T * (static + 2 * np.sum(w_m * res, axis=1))


masses = (mass_e, mass_h)

# Dynamic factor against the direct principal-value spectral integral
q_test = 1.5 * kappa
x_test = -H2 * q_test**2 / mass_e


def spectral_weight(energy):
    return (-screening(q_test, energy + 0j, masses).imag
            * one_plus_bose(energy))


direct = quad(lambda t: (spectral_weight(x_test - t)
                         - spectral_weight(x_test + t)) / t, 0, 0.6,
              points=[-x_test, 0.03, 0.06, 0.15], limit=500)[0] / pi
closed = dynamic_factor(np.array([q_test]), np.array([x_test]), masses)[0]
assert abs(direct - closed) < 1e-4

# Thermal average by brute force at one wavevector, for both carriers
u = np.linspace(-8, 8, 2001)
for mass in masses:
    k_test = 1.2 * kappa
    recoil_test = H2 * k_test**2 / mass
    x_grid = -recoil_test - np.sqrt(2 * recoil_test * T) * u
    values = dynamic_factor(np.full(u.size, k_test), x_grid, masses)
    brute = np.sum(values * np.exp(-u**2 / 2)) * (u[1] - u[0])
    brute /= np.sqrt(2 * pi)
    formula = average_factor(np.array([k_test]), mass, masses)[0]
    assert abs(brute - formula) < 1e-4

# Heavy carriers: the thermal average recovers the static Coulomb hole
heavy = (1e4 * mass_e, 1e4 * mass_h)
for mass in heavy:
    classical = 2 * C / pi * np.sum(wq * average_factor(q, mass, heavy))
    assert abs(classical / (-shrink / 2) - 1) < 0.01


def edge_shifts(points, terms):
    k, w = q_mesh(points)
    return np.array([2 * C / pi * np.sum(
        w * dynamic_factor(k, -H2 * k**2 / mass, masses, terms))
        for mass in masses])


edge = edge_shifts(200, 200)
mesh_change = np.sum(edge_shifts(300, 400) - edge)
assert abs(mesh_change) < 5e-5
average = np.array([2 * C / pi * np.sum(wq * average_factor(q, m, masses))
                    for m in masses])
finite_q = 2 * C / pi * np.sum(wq * screening(q, 0j, masses).real)

# Plasma energy: zero of the long-wavelength dielectric function
reduced = mass_e * mass_h / (mass_e + mass_h)
plasma = np.sqrt(8 * pi * C * n * H2 / reduced)
assert abs(1 / (screening(0.01 * kappa, plasma + 0j, masses) + 1)) < 2e-3

# Statically screened exchange at k=0: momentum space against real space
exchange = []
for mass in masses:
    length = np.sqrt(4 * pi * H2 / (mass * T))
    occupation = n * length**3 / 2 * np.exp(-H2 * q**2 / (mass * T))
    momentum = -2 * C / pi * np.sum(
        wq * q**2 * occupation / (q**2 + kappa**2))
    real_space = -2 * pi * n * C * quad(
        lambda r: r * np.exp(-kappa * r - pi * r**2 / length**2),
        0, 8 * length)[0]
    assert abs(momentum / real_space - 1) < 1e-5
    exchange.append(momentum)
length_e = np.sqrt(4 * pi * H2 / (mass_e * T))

# Threshold for an s-wave bound state in a Yukawa potential
t, wt = np.polynomial.legendre.leggauss(500)
t, wt = (t + 1) / 2, wt / 2
s = 40 * t**2
root = np.sqrt(80 * t * wt * np.exp(-s) / s)
kernel = root[:, None] * np.minimum(s[:, None], s[None, :]) * root[None, :]
threshold = 2 * np.linalg.eigvalsh(kernel)[-1]
start = 1e-6
wave = solve_ivp(lambda r, y: [y[1], -2 / threshold * np.exp(-r) / r * y[0]],
                 (start, 40), [start, 1 - 2 * start / threshold],
                 rtol=1e-9, atol=1e-12)
assert abs(wave.y[1, -1]) < 5e-3
bohr = 2 * H2 / (reduced * C)

shrink_high = coulomb_vacuum / eps_high * debye(
    n, T, coulomb_vacuum / eps_high)
shrink_hot = C * debye(n, 2 * T, C)
assert 0.011 < shrink < 0.013


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"Pair density: {density_cm3:.1e} cm^-3")
show("Temperature", temperature, "K", 0)
show("Static relative permittivity (rough)", eps_static, "", 1)
show("High-frequency relative permittivity (rough)", eps_high, "", 1)
show("Electron mass (rough)", mass_e, "m0")
show("Hole mass (rough)", mass_h, "m0", 2)
show("Lattice constant (rough)", lattice_nm, "nm")
show("LO phonon energy (rough)", phonon_meV, "meV", 0)
show("Thermal energy kB T", 1e3 * T, "meV", 2)
show("Coulomb strength C", 1e3 * C, "meV nm", 2)
show("Inverse screening length kappa", kappa, "nm^-1", 4)
show("Screening length", 1 / kappa, "nm", 2)
show("Static Coulomb-hole shift per carrier", -500 * shrink, "meV", 2)
show("Static gap shrinkage C*kappa", 1e3 * shrink, "meV", 2)
show("Gap shift from ring free energy", 1e3 * pair_potential, "meV", 2)
show("Conduction-edge shift", 1e3 * conduction_shift, "meV", 2)
show("Filled-band exchange change", 1e3 * filled_exchange, "meV", 2)
show("Valence-edge shift", 1e3 * valence_shift, "meV", 2)
show("Shrinkage with Fermi-Dirac kappa", 1e3 * C * kappa_fermi, "meV", 2)
show("Shrinkage with finite-q static screening", -1e3 * finite_q, "meV", 2)
show("Dynamic k=0 electron shift", 1e3 * edge[0], "meV", 2)
show("Dynamic k=0 hole shift", 1e3 * edge[1], "meV", 2)
show("Dynamic k=0 gap shrinkage", -1e3 * edge.sum(), "meV", 2)
show("Mesh and Matsubara change of k=0 shift", 1e3 * mesh_change, "meV", 5)
show("Dynamic thermal-average electron shift", 1e3 * average[0], "meV", 2)
show("Dynamic thermal-average hole shift", 1e3 * average[1], "meV", 2)
show("Dynamic thermal-average shrinkage", -1e3 * average.sum(), "meV", 2)
show("Excluded electron exchange at k=0 (static)", 1e3 * exchange[0], "meV", 2)
show("Excluded hole exchange at k=0 (static)", 1e3 * exchange[1], "meV", 2)
show("Shrinkage with high-frequency permittivity", 1e3 * shrink_high,
     "meV", 2)
show("Shrinkage with carriers at 600 K", 1e3 * shrink_hot, "meV", 2)
show("Plasma energy", 1e3 * plasma, "meV", 2)
show("Electron recoil energy at q=kappa", 1e3 * H2 * kappa**2 / mass_e,
     "meV", 2)
show("Boltzmann electron occupation at k=0", n * length_e**3 / 2)
show("Classical coupling C*kappa/(kB T)", shrink / T)
show("Carriers in a Debye sphere", 8 * pi * n / (3 * kappa**3), "", 2)
show("Exciton Bohr radius", bohr, "nm", 2)
show("kappa times Bohr radius", kappa * bohr)
show("Same with Fermi-Dirac kappa", kappa_fermi * bohr)
show("Bound-state threshold of kappa times radius", threshold)
print("PASS")
```

Output:

```
Pair density: 1.0e+17 cm^-3
Temperature: 300 K
Static relative permittivity (rough): 12.9
High-frequency relative permittivity (rough): 10.9
Electron mass (rough): 0.067 m0
Hole mass (rough): 0.50 m0
Lattice constant (rough): 0.565 nm
LO phonon energy (rough): 36 meV
Thermal energy kB T: 25.85 meV
Coulomb strength C: 111.63 meV nm
Inverse screening length kappa: 0.1042 nm^-1
Screening length: 9.60 nm
Static Coulomb-hole shift per carrier: -5.81 meV
Static gap shrinkage C*kappa: 11.63 meV
Gap shift from ring free energy: -11.63 meV
Conduction-edge shift: -5.81 meV
Filled-band exchange change: 11.56 meV
Valence-edge shift: 5.74 meV
Shrinkage with Fermi-Dirac kappa: 11.40 meV
Shrinkage with finite-q static screening: 10.22 meV
Dynamic k=0 electron shift: -6.38 meV
Dynamic k=0 hole shift: -5.63 meV
Dynamic k=0 gap shrinkage: 12.01 meV
Mesh and Matsubara change of k=0 shift: -0.00001 meV
Dynamic thermal-average electron shift: -4.59 meV
Dynamic thermal-average hole shift: -5.00 meV
Dynamic thermal-average shrinkage: 9.59 meV
Excluded electron exchange at k=0 (static): -1.42 meV
Excluded hole exchange at k=0 (static): -0.31 meV
Shrinkage with high-frequency permittivity: 14.97 meV
Shrinkage with carriers at 600 K: 8.22 meV
Plasma energy: 13.45 meV
Electron recoil energy at q=kappa: 6.17 meV
Boltzmann electron occupation at k=0: 0.230
Classical coupling C*kappa/(kB T): 0.450
Carriers in a Debye sphere: 0.74
Exciton Bohr radius: 11.55 nm
kappa times Bohr radius: 1.204
Same with Fermi-Dirac kappa: 1.180
Bound-state threshold of kappa times radius: 1.191
PASS
```
